# The Self-Energy of a Semi-Infinite Harmonic Chain and Its Phonon Broadening: test program

```python
"""Self-energy of a semi-infinite harmonic chain and its phonon broadening.

Result under test, for 0 < omega < 2 sqrt(K/m):
    Sigma = -K exp(i q a),   Gamma = -2 Im Sigma = 2 m omega v / a
K: spring constant, m: mass, a: spacing, q: wavenumber, v: group velocity,
omega: angular frequency, Sigma: retarded self-energy (a force constant).
Tests use reduced units K = m = a = 1; the example uses physical units.
"""
import numpy as np
from scipy.linalg import solve_banded, eigvalsh
from scipy.optimize import brentq
from scipy import constants as const


def damped_lead(omega, contact, eta, atoms=120000):
    """Self-energy from the end Green function of a long damped chain."""
    bands = np.ones((3, atoms), dtype=complex)
    bands[1] = (omega + 1j * eta) ** 2 - 2.0
    bands[1, 0] = (omega + 1j * eta) ** 2 - 1.0 - contact
    source = np.zeros(atoms, dtype=complex)
    source[0] = 1.0
    return contact ** 2 * solve_banded((1, 1), bands, source)[0]


def numerical_sigma(omega, contact=1.0):
    """Linear extrapolation of the damped chain to zero damping."""
    eta = 1e-4
    return (2 * damped_lead(omega, contact, eta)
            - damped_lead(omega, contact, 2 * eta))


def formula_sigma(omega):
    """Closed form inside and above the band."""
    if omega < 2:
        return -np.exp(1j * np.arccos(1 - omega ** 2 / 2))
    return np.exp(-np.arccosh(omega ** 2 / 2 - 1)) + 0j


# Closed form, including its branch, against the explicit long chain
sigma_error = 0.0
for w in (0.3, 0.9, 1.5, 1.9, 2.3, 3.0):
    sigma_error = max(sigma_error, abs(numerical_sigma(w) - formula_sigma(w)))
assert sigma_error < 1e-4

# Low-frequency limit: cancelled contact spring plus a dashpot
w_low = 0.05
assert abs(numerical_sigma(w_low) - (-1 - 1j * w_low)) < w_low ** 2

# Broadening against group velocity, both obtained numerically
ring_size = 800
identity = np.eye(ring_size)
ring = (2 * identity - np.roll(identity, 1, axis=0)
        - np.roll(identity, -1, axis=0))
ring_freq = np.sqrt(np.clip(eigvalsh(ring), 0, None))
branch = np.concatenate(([ring_freq[0]], ring_freq[1:-1:2], [ring_freq[-1]]))
step_q = 2 * np.pi / ring_size
broadening_error = 0.0
for j in (40, 100, 200, 300, 360):
    velocity = (branch[j + 1] - branch[j - 1]) / (2 * step_q)
    gamma = -2 * numerical_sigma(branch[j]).imag
    broadening_error = max(broadening_error,
                           abs(gamma / (2 * branch[j] * velocity) - 1))
assert broadening_error < 1e-4

# Newton's equations: a driven end atom radiates into the chain
w_drive = 1.2
per_period, periods, averaged = 200, 80, 10
dt = 2 * np.pi / w_drive / per_period
u = np.zeros(502)
speed = np.zeros(500)
power = energy = 0.0
for s in range(1, periods * per_period + 1):
    speed += dt * (u[:-2] - 2 * u[1:-1] + u[2:])
    u[1:-1] += dt * speed
    ramp = np.sin(0.5 * np.pi * min(1.0, s / (20 * per_period))) ** 2
    u[0] = ramp * np.sin(w_drive * s * dt)
    if s > (periods - averaged) * per_period:
        power += (u[0] - u[1]) * w_drive * np.cos(w_drive * s * dt)
        stretch = u[21:141] - u[20:140]
        energy += 0.5 * np.mean(speed[19:139] ** 2 + stretch ** 2)
power /= averaged * per_period
energy /= averaged * per_period
power_from_gamma = w_drive * (-2 * numerical_sigma(w_drive).imag) / 4
v_drive = np.sqrt(1 - w_drive ** 2 / 4)
assert abs(power / power_from_gamma - 1) < 3e-3
assert abs(energy / (0.5 * w_drive ** 2) - 1) < 3e-3
assert abs(power / (energy * v_drive) - 1) < 3e-3

# Transmission past one atom of changed mass against wave matching
transmissions = {}
for mass_ratio in (1.0, 2.0):
    w = 1.2
    phase = np.exp(1j * np.arccos(1 - w ** 2 / 2))
    sig = numerical_sigma(w)
    green = 1 / (mass_ratio * w ** 2 - 2 - 2 * sig)
    t_green = (2 * sig.imag) ** 2 * abs(green) ** 2
    matching = np.array([[1, -1],
                         [phase, mass_ratio * w ** 2 - 2 + phase]])
    r_amp, t_amp = np.linalg.solve(matching, np.array([-1, -1 / phase]))
    assert abs(t_green - abs(t_amp) ** 2) < 1e-4
    assert abs(abs(r_amp) ** 2 + abs(t_amp) ** 2 - 1) < 1e-10
    transmissions[mass_ratio] = t_green
assert abs(transmissions[1.0] - 1) < 1e-4


def contact_factor(omega, contact):
    """Broadening relative to that of a uniform contact."""
    phase = np.exp(-1j * np.arccos(1 - omega ** 2 / 2))
    return contact ** 2 / abs(1 - contact - phase) ** 2


for w in (0.1, 0.8, 1.4):
    for k_contact in (0.5, 1.5):
        ratio = (numerical_sigma(w, k_contact).imag
                 / numerical_sigma(w).imag)
        assert abs(ratio - contact_factor(w, k_contact)) < 1e-3

print("TESTS (reduced units K = m = a = 1)")
print(f"largest error of Sigma formula: {sigma_error:.1e}")
print(f"largest relative error of Gamma = 2 m omega v/a: "
      f"{broadening_error:.1e}")
print(f"driven chain, omega = {w_drive}: power {power:.4f}, "
      f"omega Gamma/4 = {power_from_gamma:.4f}")
print(f"driven chain: energy per atom {energy:.4f}, "
      f"power/energy {power / energy:.4f}, v {v_drive:.4f}")
print(f"transmission at omega = 1.2: perfect chain "
      f"{transmissions[1.0]:.4f}, one doubled mass {transmissions[2.0]:.4f}")

# Worked example: planes of zirconium moving along the hexagonal axis
mass_u, spring, spacing = 91.22, 40.0, 0.26e-9
mass = mass_u * const.atomic_mass
w_unit = np.sqrt(spring / mass)
print("EXAMPLE: zirconium planes, rough K and a")
print(f"mass m = {mass_u} u = {mass:.4e} kg")
print(f"K = {spring:.1f} N/m, a = {spacing * 1e9:.2f} nm")
print(f"sqrt(K/m) = {w_unit * 1e-12:.3f} rad/ps")
print(f"band top = {2 * w_unit / (2 * np.pi) * 1e-12:.3f} THz")
print(f"sound velocity a sqrt(K/m) = {spacing * w_unit:.0f} m/s")
print("f THz | qa rad | v m/s | Re Sigma, Im Sigma N/m | "
      "Gamma chain, 2 m omega v/a N/m")
for f_thz in (1.0, 2.0, 3.0, 4.0, 5.0):
    omega = 2 * np.pi * f_thz * 1e12
    qa = np.arccos(1 - mass * omega ** 2 / (2 * spring))
    v_group = spacing * w_unit * np.cos(qa / 2)
    sigma = spring * formula_sigma(omega / w_unit)
    gamma_chain = -2 * spring * numerical_sigma(omega / w_unit).imag
    gamma_velocity = 2 * mass * omega * v_group / spacing
    assert abs(gamma_chain / gamma_velocity - 1) < 1e-4
    print(f"{f_thz:.1f} | {qa:.4f} | {v_group:.0f} | {sigma.real:.2f}, "
          f"{sigma.imag:.2f} | {gamma_chain:.2f}, {gamma_velocity:.2f}")
f_above = 6.0
reduced_above = 2 * np.pi * f_above * 1e12 / w_unit
sigma_above = spring * numerical_sigma(reduced_above)
assert abs(sigma_above.imag) < 1e-3 * spring
print(f"above the band, {f_above:.1f} THz: Sigma = {sigma_above.real:.2f} "
      f"N/m, Gamma = {abs(2 * sigma_above.imag):.2f} N/m")

# Details at one frequency
f_main = 3.0
omega = 2 * np.pi * f_main * 1e12
reduced = omega / w_unit
qa = np.arccos(1 - reduced ** 2 / 2)
v_group = spacing * w_unit * np.cos(qa / 2)
gamma_main = 2 * mass * omega * v_group / spacing
print(f"AT {f_main:.1f} THz")
print(f"omega = {omega * 1e-12:.3f} rad/ps")
print(f"m omega^2 = {mass * omega ** 2:.2f} N/m, cos qa = {np.cos(qa):.4f}")
print(f"Gamma = {gamma_main:.2f} N/m = "
      f"{gamma_main / const.e * 1e-18:.3f} eV/nm^2")
print(f"escape rate v/a = {v_group / spacing * 1e-12:.2f} per ps")
print(f"contact spring K/2: Gamma = "
      f"{gamma_main * contact_factor(reduced, 0.5):.2f} N/m, "
      f"factor {contact_factor(reduced, 0.5):.3f}")
low_reduced = 2 * np.pi * 0.2e12 / w_unit
print(f"contact spring K/2 at 0.2 THz: factor "
      f"{contact_factor(low_reduced, 0.5):.4f}")

# Sizes of neglected effects, with assumed rough magnitudes
# (gamma_oblique: on-site spring only, which does not model an oblique wave)
second = 0.1


def second_neighbour_mismatch(angle):
    return (2 * (1 - np.cos(angle)) + 2 * second * (1 - np.cos(2 * angle))
            - reduced ** 2)


angle2 = brentq(second_neighbour_mismatch, 1e-6, np.pi - 1e-6)
v_second = (spacing * w_unit * (np.sin(angle2)
            + 2 * second * np.sin(2 * angle2)) / reduced)
linewidth_thz = 0.05
damping = 2 * np.pi * linewidth_thz * 1e12
cosine = 1 - mass * (omega ** 2 + 1j * omega * damping) / (2 * spring)
roots = np.roots([1, -2 * cosine, 1])
decaying = roots[np.argmin(abs(roots))]
gamma_damped = 2 * spring * decaying.imag
softer = 0.95 * spring
gamma_soft = 2 * softer * np.sqrt(
    1 - (1 - mass * omega ** 2 / (2 * softer)) ** 2)
extra = 10.0
gamma_oblique = 2 * spring * np.sqrt(
    1 - (1 - (mass * omega ** 2 - extra) / (2 * spring)) ** 2)
temperature = 300.0
x = const.hbar * omega / (const.k * temperature)
heat_factor = x ** 2 * np.exp(x) / np.expm1(x) ** 2


def percent(new, old):
    return 100 * (new / old - 1)


print(f"NEGLECTED EFFECTS AT {f_main:.1f} THz (assumed rough sizes)")
print(f"second-neighbour spring {second:.2f} K: v = {v_second:.0f} m/s, "
      f"change {percent(v_second, v_group):+.1f} %")
print(f"friction against a fixed frame, linewidth {linewidth_thz} THz (full width): Gamma = "
      f"{gamma_damped:.2f} N/m, change "
      f"{percent(gamma_damped, gamma_main):+.1f} %")
print(f"mean free path at that linewidth = "
      f"{v_group / damping * 1e9:.1f} nm = "
      f"{v_group / damping / spacing:.0f} spacings")
print(f"K softer by 5 %: Gamma = {gamma_soft:.2f} N/m, "
      f"change {percent(gamma_soft, gamma_main):+.1f} %")
print(f"on-site spring on every atom, {extra:.0f} N/m: Gamma = "
      f"{gamma_oblique:.2f} N/m, change "
      f"{percent(gamma_oblique, gamma_main):+.1f} %")
print(f"hbar omega/(k_B T) at {temperature:.0f} K = {x:.3f}, "
      f"mode heat capacity = {heat_factor:.3f} k_B")
print("checks complete")
```

Printed output:

```
TESTS (reduced units K = m = a = 1)
largest error of Sigma formula: 1.9e-07
largest relative error of Gamma = 2 m omega v/a: 2.6e-06
driven chain, omega = 1.2: power 0.5760, omega Gamma/4 = 0.5760
driven chain: energy per atom 0.7199, power/energy 0.8001, v 0.8000
transmission at omega = 1.2: perfect chain 1.0000, one doubled mass 0.6400
EXAMPLE: zirconium planes, rough K and a
mass m = 91.22 u = 1.5147e-25 kg
K = 40.0 N/m, a = 0.26 nm
sqrt(K/m) = 16.250 rad/ps
band top = 5.173 THz
sound velocity a sqrt(K/m) = 4225 m/s
f THz | qa rad | v m/s | Re Sigma, Im Sigma N/m | Gamma chain, 2 m omega v/a N/m
1.0 | 0.3891 | 4145 | -37.01, -15.17 | 30.35, 30.35
2.0 | 0.7940 | 3896 | -28.04, -28.53 | 57.05, 57.05
3.0 | 1.2374 | 3442 | -13.09, -37.80 | 75.59, 75.59
4.0 | 1.7681 | 2679 | 7.84, -39.22 | 78.45, 78.45
5.0 | 2.6234 | 1082 | 34.75, -19.81 | 39.62, 39.62
above the band, 6.0 THz: Sigma = 13.10 N/m, Gamma = 0.00 N/m
AT 3.0 THz
omega = 18.850 rad/ps
m omega^2 = 53.82 N/m, cos qa = 0.3273
Gamma = 75.59 N/m = 471.826 eV/nm^2
escape rate v/a = 13.24 per ps
contact spring K/2: Gamma = 20.48 N/m, factor 0.271
contact spring K/2 at 0.2 THz: factor 0.9882
NEGLECTED EFFECTS AT 3.0 THz (assumed rough sizes)
second-neighbour spring 0.10 K: v = 3808 m/s, change +10.6 %
friction against a fixed frame, linewidth 0.05 THz (full width): Gamma = 74.70 N/m, change -1.2 %
mean free path at that linewidth = 11.0 nm = 42 spacings
K softer by 5 %: Gamma = 72.69 N/m, change -3.8 %
on-site spring on every atom, 10 N/m: Gamma = 71.35 N/m, change -5.6 %
hbar omega/(k_B T) at 300 K = 0.480, mode heat capacity = 0.981 k_B
checks complete
```
